# Why a frozen energy denominator underestimates multiphonon capture: a program that tests the result

```python
"""
Result under test: for two electronic states i, f with gap D(Q) = e_i(Q) - e_f(Q)
and static coupling L(Q) = L1*Q, the non-adiabatic element <f|[T, L/D]|i> equals
the static element <f|L|i> on the energy shell (first order in L).  Freezing the
electronic factor at Q = 0 multiplies the lowest-level amplitude by hw/D(0).
Q: mass-weighted coordinate (amu^1/2 Angstrom); T: kinetic energy; energies in eV.
hw: phonon energy; depth: difference of minima; shift: displacement of final well;
huang_rhys: relaxation energy / hw; q_cross: the point where D = 0.
"""
import numpy as np
from scipy import constants as const
from scipy.special import ive

eV = const.e
hbar = const.hbar / eV
kB = const.k / eV
hb2 = const.hbar**2 / (const.atomic_mass * 1e-20) / eV   # hbar^2, eV amu A^2

# Round model parameters
hw, quanta, shift = 0.040, 15, 1.1
L1, cell, mass = 0.02, 1100.0, 0.2
depth = quanta * hw
k_spring = hw**2 / hb2
huang_rhys = 0.5 * k_spring * shift**2 / hw
slope = k_spring * shift
gap0 = depth - 0.5 * k_spring * shift**2
gap_final = depth + 0.5 * k_spring * shift**2
q_cross = -gap0 / slope
barrier = 0.5 * k_spring * q_cross**2
sigma = np.sqrt(hb2 / (2 * hw))

# Grid with the crossing midway between two points: sums give principal values
npts, step = 8192, 0.002
Q = q_cross + (np.arange(npts) - npts / 2 + 0.5) * step
wave = 2 * np.pi * np.fft.fftfreq(npts, step)


def d1(u):
    return np.fft.ifft(1j * wave * np.fft.fft(u, axis=-1), axis=-1).real


def d2(u):
    return np.fft.ifft(-wave**2 * np.fft.fft(u, axis=-1), axis=-1).real


def oscillator(count, centre, energy):
    """Normalized harmonic-oscillator functions on the grid."""
    alpha = energy / hb2
    y = np.sqrt(alpha) * (Q - centre)
    out = np.zeros((count, npts))
    out[0] = (alpha / np.pi)**0.25 * np.exp(-y**2 / 2)
    out[1] = np.sqrt(2) * y * out[0]
    for n in range(1, count - 1):
        out[n + 1] = (np.sqrt(2 / (n + 1)) * y * out[n]
                      - np.sqrt(n / (n + 1)) * out[n - 1])
    return out


def commutator(theta, f, g):
    """<f|[T, theta]|g> with spectral second derivatives."""
    return -0.5 * hb2 * step * np.sum(d2(f) * theta * g - f * theta * d2(g))


levels = 36
chi_i = oscillator(levels, 0.0, hw)
chi_f = oscillator(levels + quanta + 5, shift, hw)
gap = depth + 0.5 * k_spring * (Q**2 - (Q - shift)**2)
coupling = L1 * Q
f0, g0 = chi_f[quanta], chi_i[0]
overlap0 = step * np.sum(f0 * g0)
static0 = step * np.sum(f0 * coupling * g0)

# 1. Electronic derivative coupling from eigenvectors of the 2x2 matrix
def upper_lower(q, c):
    e_i = depth + 0.5 * k_spring * q**2
    e_f = 0.5 * k_spring * (q - shift)**2
    vec = np.linalg.eigh([[e_i, c * q], [c * q, e_f]])[1]
    low, up = vec[:, 0], vec[:, 1]
    return up * np.sign(up[0]), low * np.sign(low[1])


def derivative_coupling(q, c=1e-4, dq=1e-3):
    low = upper_lower(q, c)[1]
    diff = upper_lower(q + dq, c)[0] - upper_lower(q - dq, c)[0]
    return low @ diff / (2 * dq) / c


A_initial, A_final = derivative_coupling(0.0), derivative_coupling(shift)
assert abs(A_initial * gap0 - 1) < 1e-4
assert abs(A_final * gap_final**2 / gap0 - 1) < 1e-4

# 2. Full coordinate-dependent denominator: with T acting outward the poles of the
# two terms cancel point by point, so this restates the on-shell identity
full0 = commutator(coupling / gap, f0, g0)
assert abs(full0 / static0 - 1) < 1e-6

# 3. Regularized denominator: both parts sum to the static element
etas = [0.100, 0.020, 0.004]
reg = []
for eta in etas:
    theta = coupling * gap / (gap**2 + eta**2)
    part = commutator(theta, f0, g0)
    rest = step * np.sum(f0 * coupling * eta**2 / (gap**2 + eta**2) * g0)
    assert abs((part + rest) / static0 - 1) < 1e-6
    reg.append(part / static0)
assert abs(reg[2] - 1) < abs(reg[1] - 1) < abs(reg[0] - 1)
assert abs(reg[2] - 1) < 0.05
theta = coupling * gap / (gap**2 + etas[0]**2)
th1 = np.gradient(theta, step)
th2 = np.gradient(th1, step)
direct = -hb2 * step * np.sum(f0 * (th1 * d1(g0) + 0.5 * th2 * g0))
assert abs(direct / static0 - reg[0]) < 2e-3

# 4. Same identity for unequal frequencies, made resonant by choice of depth
hw_soft, m_soft = 0.036, 17
k_soft = hw_soft**2 / hb2
chi_soft = oscillator(60, shift, hw_soft)
depth_soft = hw_soft * (m_soft + 0.5) - 0.5 * hw
gap_soft = depth_soft + 0.5 * k_spring * Q**2 - 0.5 * k_soft * (Q - shift)**2
static_soft = step * np.sum(chi_soft[m_soft] * coupling * g0)
soft_part = commutator(coupling * gap_soft / (gap_soft**2 + etas[2]**2),
                       chi_soft[m_soft], g0)
soft_rest = step * np.sum(chi_soft[m_soft] * coupling * g0
                          * etas[2]**2 / (gap_soft**2 + etas[2]**2))
assert abs((soft_part + soft_rest) / static_soft - 1) < 1e-6
assert abs(soft_part / static_soft - 1) < 0.05

# 5. Condon amplitude, and denominator kept but its derivative dropped
condon0 = -hb2 * A_initial * L1 * step * np.sum(f0 * d1(g0))
ratio0 = condon0 / static0
assert abs(ratio0 * gap0 / hw - 1) < 1e-4
weighted = step * np.sum(f0 * coupling * gap / gap0 * g0)
assert abs(condon0 / weighted - 1) < 1e-4
no_slope = -hb2 * L1 * step * np.sum(f0 * d1(g0) / gap) / static0

# 6. On-shell signed centroid sits at the crossing for every initial level
for n in range(8):
    pair = chi_f[n + quanta] * chi_i[n]
    assert abs(np.sum(pair * (Q - q_cross))) * step < 1e-9

# 7. Direct diagonalization: half the resonance splitting is the true amplitude
size, lam = 120, 1e-3
lower = np.diag(np.sqrt(np.arange(1, size)), 1)
pos = lower + lower.T
h0 = np.diag(np.arange(size) + 0.5)
h_final = h0 - np.sqrt(huang_rhys) * pos + huang_rhys * np.eye(size)
ham = np.block([[h0 + quanta * np.eye(size), lam * pos], [lam * pos, h_final]])
ev = np.linalg.eigvalsh(ham)
near = np.sort(ev[np.argsort(abs(ev - quanta - 0.5))[:2]])
half_split = 0.5 * (near[1] - near[0])
split_static = half_split / (lam * abs(static0) / (L1 * sigma))
split_condon = half_split / (lam * abs(condon0) / (L1 * sigma))
assert abs(split_static - 1) < 1e-3
assert split_condon > 5

# 8. Power series of 1/gap about Q = 0
x = Q / q_cross
series = np.array([step * np.sum(f0 * coupling * (1 - x**(k + 1)) * g0) / static0
                   for k in range(46)])
cubic = commutator(coupling / gap0 * (1 + x + x**2), f0, g0) / static0
assert abs(cubic - series[2]) < 1e-5
assert series[0] < series[1] < series[2] < series[4] < 1
best = int(np.argmin(abs(series[:16] - 1)))
assert abs(series[best] - 1) > 0.04
worst_late = np.max(abs(series[35:46] - 1))
assert worst_late > 1

# 9. Thermal rates
q_el = step * (chi_f * Q) @ chi_i.T
d_el = step * chi_f @ d1(chi_i).T
s_el = step * chi_f @ chi_i.T
idx = np.arange(levels)


def population(temp):
    if temp == 0:
        return (idx == 0).astype(float)
    w = np.exp(-idx * hw / (kB * temp))
    return w / w.sum()


def rates(temp):
    """Static and Condon rates (1/s), level density 1/hw."""
    w = population(temp)
    pre = 2 * np.pi / hbar / hw
    stat = L1 * q_el[idx + quanta, idx]
    cond = -hb2 * L1 / gap0 * d_el[idx + quanta, idx]
    return pre * np.sum(w * stat**2), pre * np.sum(w * cond**2)


temps = [0, 300, 450]
table = [rates(t) for t in temps]
kT = kB * 300
nb = 1 / np.expm1(hw / kT)
arg = 2 * huang_rhys * np.sqrt(nb * (nb + 1))
fc_closed = (np.exp(arg - huang_rhys * (2 * nb + 1))
             * ((nb + 1) / nb)**(quanta / 2) * ive(quanta, arg))
fc_sum = np.sum(population(300) * s_el[idx + quanta, idx]**2)
assert abs(fc_sum / fc_closed - 1) < 1e-6
closed_rate = 2 * np.pi / hbar / hw * (L1 * q_cross)**2 * fc_closed
assert abs(table[1][0] / closed_rate - 1) < 1e-6
assert table[1][1] / table[1][0] < table[0][1] / table[0][0]
to_cm3 = cell * 1e-24

# 10. Sizes of neglected effects
def smeared(final, energy_f, energy_gap, width=0.5 * hw):
    """300 K rates with Gaussian-broadened energy conservation."""
    frozen = energy_gap - 0.5 * energy_f**2 / hb2 * shift**2
    m = np.arange(len(final))[:, None]
    off = energy_gap + hw * (idx + 0.5) - energy_f * (m + 0.5)
    line = np.exp(-off**2 / (2 * width**2)) / (width * np.sqrt(2 * np.pi))
    w = population(300) * line * 2 * np.pi / hbar
    stat = L1 * step * (final * Q) @ chi_i.T
    cond = -hb2 * L1 / frozen * step * final @ d1(chi_i).T
    return np.sum(w * stat**2), np.sum(w * cond**2)


base = smeared(chi_f, hw, depth)
soft = smeared(chi_soft, hw_soft, depth)
moving = smeared(chi_f, hw, depth + 1.5 * kT)
lam_th = const.h / np.sqrt(2 * np.pi * mass * const.m_e * const.k * 300) * 1e10
L_cross = abs(L1 * q_cross)
L_thermal = L_cross * np.sqrt(cell / lam_th**3)
passage = 2 * np.pi * L_thermal**2 / (slope * np.sqrt(hb2 * kT))
density = 1e16
filling = density * lam_th**3 * 1e-24 / 2
assert passage < 0.1 and filling < 0.1


def show(label, value, unit="", fmt=".4g"):
    print(f"{label}: {value:{fmt}} {unit}".rstrip())


show("phonon energy", hw * 1e3, "meV")
show("trap depth", depth, "eV")
show("phonons emitted from lowest level", quanta, "", "d")
show("displacement", shift, "amu^1/2 A")
show("coupling slope L1", L1, "eV/(amu^1/2 A)")
show("cell volume", cell, "A^3")
show("electron mass", mass, "m_e")
show("Huang-Rhys factor", huang_rhys)
show("gap at initial minimum", gap0, "eV")
show("gap at final minimum", gap_final, "eV")
show("crossing coordinate", q_cross, "amu^1/2 A")
show("crossing height above initial minimum", barrier, "eV")
show("coupling at crossing, in the cell", L_cross * 1e3, "meV")
show("lowest-level overlap, magnitude", abs(overlap0))
show("static amplitude, magnitude", abs(static0) * 1e3, "meV")
show("full-denominator amplitude / static", full0 / static0, "", ".8f")
show("Condon amplitude, magnitude", abs(condon0) * 1e3, "meV")
show("Condon / static amplitude", ratio0)
show("denominator kept, its slope dropped / static", no_slope)
for eta, val in zip(etas, reg):
    show(f"regularized / static, eta = {eta*1e3:.0f} meV", val, "", ".5f")
show("unequal frequencies, eta = 4 meV / static", soft_part / static_soft)
show("diagonalization / static amplitude", split_static, "", ".6f")
show("diagonalization / Condon amplitude", split_condon)
for k in (0, 1, 2, 4, 8):
    show(f"series of 1/gap to order {k} / static", series[k])
show("best order among 0 to 15, lowest level", best, "", "d")
show("its amplitude / static", series[best])
show("largest relative error, orders 35 to 45", worst_late)
for t, (rs, rc) in zip(temps, table):
    show(f"static capture coefficient, {t} K", rs * to_cm3, "cm^3/s", ".3e")
    show(f"Condon capture coefficient, {t} K", rc * to_cm3, "cm^3/s", ".3e")
    show(f"static / Condon rate, {t} K", rs / rc)
show("static / Condon rate, 0 K, frozen at final minimum",
     1 / (ratio0 * A_final / A_initial)**2)
show("frozen gap that would match the lowest-level rate by accident", np.sqrt(hw * gap0), "eV")
show("final phonon 36 meV: static rate changes by factor", soft[0] / base[0])
show("final phonon 36 meV: static / Condon rate", soft[0] / soft[1])
show("same broadening, equal phonons: static / Condon", base[0] / base[1])
show("mean carrier energy at 300 K", 1.5 * kT * 1e3, "meV")
show("carrier energy: static rate changes by factor", moving[0] / base[0])
show("thermal wavelength at 300 K", lam_th / 10, "nm")
show("transition probability per crossing passage", passage, "", ".2e")
show("band filling at 1e16 cm^-3", filling, "", ".2e")
show("re-emission Boltzmann factor, 300 K", np.exp(-depth / kT), "", ".2e")
print("all assertions hold")
```

Running it gives:

```
phonon energy: 40 meV
trap depth: 0.6 eV
phonons emitted from lowest level: 15
displacement: 1.1 amu^1/2 A
coupling slope L1: 0.02 eV/(amu^1/2 A)
cell volume: 1100 A^3
electron mass: 0.2 m_e
Huang-Rhys factor: 5.789
gap at initial minimum: 0.3684 eV
gap at final minimum: 0.8316 eV
crossing coordinate: -0.8751 amu^1/2 A
crossing height above initial minimum: 0.1465 eV
coupling at crossing, in the cell: 17.5 meV
lowest-level overlap, magnitude: 0.02537
static amplitude, magnitude: 0.444 meV
full-denominator amplitude / static: 1.00000000
Condon amplitude, magnitude: 0.0482 meV
Condon / static amplitude: 0.1086
denominator kept, its slope dropped / static: 0.5185
regularized / static, eta = 100 meV: 0.38103
regularized / static, eta = 20 meV: 0.92398
regularized / static, eta = 4 meV: 0.99125
unequal frequencies, eta = 4 meV / static: 0.9987
diagonalization / static amplitude: 1.000070
diagonalization / Condon amplitude: 9.211
series of 1/gap to order 0 / static: 0.1086
series of 1/gap to order 1 / static: 0.2873
series of 1/gap to order 2 / static: 0.475
series of 1/gap to order 4 / static: 0.7224
series of 1/gap to order 8 / static: 0.883
best order among 0 to 15, lowest level: 13
its amplitude / static: 0.9188
largest relative error, orders 35 to 45: 6.563e+07
static capture coefficient, 0 K: 5.175e-11 cm^3/s
Condon capture coefficient, 0 K: 6.099e-13 cm^3/s
static / Condon rate, 0 K: 84.84
static capture coefficient, 300 K: 1.658e-10 cm^3/s
Condon capture coefficient, 300 K: 1.344e-12 cm^3/s
static / Condon rate, 300 K: 123.3
static capture coefficient, 450 K: 3.517e-10 cm^3/s
Condon capture coefficient, 450 K: 2.103e-12 cm^3/s
static / Condon rate, 450 K: 167.3
static / Condon rate, 0 K, frozen at final minimum: 2202
frozen gap that would match the lowest-level rate by accident: 0.1214 eV
final phonon 36 meV: static rate changes by factor: 0.06743
final phonon 36 meV: static / Condon rate: 131.9
same broadening, equal phonons: static / Condon: 123.6
mean carrier energy at 300 K: 38.78 meV
carrier energy: static rate changes by factor: 0.5581
thermal wavelength at 300 K: 9.623 nm
transition probability per crossing passage: 5.43e-04
band filling at 1e16 cm^-3: 4.46e-03
re-emission Boltzmann factor, 300 K: 8.33e-11
all assertions hold
```
